**Driving force and relaxation rate in a strained SiGe film**

For Si$_{0.8}$Ge$_{0.2}$ on Si(001), the program finds an equilibrium critical thickness $h_c$ of 17.7 nm, yet an apparent relaxation limit of 163 nm for growth at 825 K and 10 nm/min. Here $h_c$ is the thickness at which a long misfit dislocation first lowers the energy, and the apparent limit is where the lines reach an average of one per 10 µm. The program asserts the slip work for all slip systems, the image force from cancelled surface tractions, and the equilibrium strain from direct minimization of a model energy. That energy gives each line the same cost however closely the lines are spaced, so the printed equilibrium relaxation of the 100 nm film is only an estimate. It also asserts the half-loop line coefficient against a double line integral, and the link between glide distance and line density against randomly placed threads. The closed formulas for growth and for holding at fixed thickness are compared with numerical integration of the same rate equations, which checks their solution and not the kinetic model itself. The output shows the apparent limit falling to 17.9 nm at 1150 K, and to $h_c$ within 0.1 nm at 825 K when both barriers are lowered by 1 eV. All these limits assume that each source emits loops repeatedly without exhaustion, and at its full rate as soon as $h_c$ is passed. Kinetic inputs are rough: a change of 0.2 eV either way in the source barrier moves the 825 K limit to 61 or 561 nm.

## Program and output

```python
"""
Claim tested: a SiGe film on Si(001) thicker than its equilibrium critical
thickness has a driving force to relax, but activated dislocation nucleation
and glide can keep it strained far beyond that thickness at low temperature.

Symbols: strain = misfit magnitude; relaxed = strain removed by dislocations;
M = biaxial modulus; G, nu = isotropic shear modulus and Poisson ratio;
b = Burgers length; b_par = its in-plane edge part; alpha = core parameter;
K = line-energy coefficient; J = half-loops per area and time.
Internal units: nm, s, GPa, nN (= GPa nm^2), eV, K.
Material and kinetic inputs are rough typical values.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

kB = const.k / const.e
EV_PER_NM = 1e-18 / const.e          # 1 nN of line energy, in eV/nm
YEAR = const.year
CM2 = 1e-14                          # 1 cm^-2 in nm^-2

# ---------- inputs ----------
x = 0.20
a_si, a_ge = 0.5431, 0.5658
c11, c12, c44 = [(1 - x) * s + x * g for s, g in
                 ((166., 129.), (64., 48.), (80., 67.))]
alpha = 4.0
rate = 10.0 / 60.0                   # growth rate, nm/s
h_film = 100.0
source_density = 1e5 * CM2
attempt = 1e13
E_nuc, Q_glide = 2.5, 2.2
v0 = 2e8 * 1e9                       # nm/s
line_spacing = 1e4                   # detection threshold, nm

# ---------- elasticity and geometry ----------
a_film = (1 - x) * a_si + x * a_ge
strain = (a_film - a_si) / a_film
M = c11 + c12 - 2 * c12**2 / c11
G = (c11 - c12 + 3 * c44) / 5
bulk = (c11 + 2 * c12) / 3
nu = (3 * bulk - 2 * G) / (2 * (3 * bulk + G))
b = a_si / np.sqrt(2)
b_par = b / 2
K = G * b**2 * (1 - nu / 4) / (4 * np.pi * (1 - nu))
A = G * b**2 * (1 - nu / 2) / (4 * np.pi * (1 - nu))
sin_plane = np.sqrt(2 / 3)
schmid = 0.5 * sin_plane
detect = b_par / line_spacing


def energy_density(ezz):
    e = strain
    return c11 * (e**2 + ezz**2 / 2) + c12 * (e**2 + 2 * e * ezz)


free = minimize_scalar(energy_density, bounds=(-0.05, 0.05),
                       method="bounded", options={"xatol": 1e-10})
assert abs(free.fun / (M * strain**2) - 1) < 1e-6

# Slip work from stress tensor and crystal vectors, for every slip system.
z = np.array([0., 0., 1.])
sigma = np.diag([1., 1., 0.])
active = 0
for s1, s2 in itertools.product((1, -1), repeat=2):
    n = np.array([s1, s2, 1.]) / np.sqrt(3)
    line = np.cross(n, z)
    sin_n = np.linalg.norm(line)
    line /= sin_n
    for d in itertools.product((-1, 0, 1), repeat=3):
        d = np.array(d, float)
        if abs(d @ d - 2) > 1e-9 or abs(d @ n) > 1e-9:
            continue
        burgers = b * d / np.sqrt(2)
        work = abs(burgers @ sigma @ n) / sin_n
        edge = abs(burgers @ np.cross(z, line))
        assert abs(work - edge) < 1e-12
        if work > 1e-9:
            active += 1
            assert abs(work - b_par) < 1e-12
            assert abs(abs(burgers @ line) - b / 2) < 1e-12
            assert abs(abs(d @ sigma @ n) / np.sqrt(2) - schmid) < 1e-12
assert active == 16

# ---------- image force: cancel surface tractions by quadrature ----------
# Dislocation at depth 1; X, Z measured from it; z points into the solid.


def bulk_stress(kind, X, Z):
    """Return (xx, zz, xz) for edge kinds; (yx, yz) for the screw."""
    r2 = X**2 + Z**2
    if kind == "edge_x":
        return (-Z * (3 * X**2 + Z**2) / r2**2, Z * (X**2 - Z**2) / r2**2,
                X * (X**2 - Z**2) / r2**2)
    if kind == "edge_z":
        return (X * (Z**2 - X**2) / r2**2, -X * (3 * Z**2 + X**2) / r2**2,
                Z * (Z**2 - X**2) / r2**2)
    return -Z / r2, X / r2


n_theta = 4000
theta = (np.arange(n_theta) + 0.5) * np.pi / n_theta - np.pi / 2
s = np.tan(theta)
ds = (1 + s**2) * np.pi / n_theta
r2 = 1 + s**2
for kind in ("edge_x", "edge_z", "screw"):
    if kind == "screw":
        t = bulk_stress(kind, s, -1.0)[1]
        image = np.sum(t * s / r2 * ds) / np.pi
        opposite = -bulk_stress(kind, 0.0, 2.0)[0]
    else:
        _, p, q = bulk_stress(kind, s, -1.0)
        if kind == "edge_x":
            image = -2 / np.pi * np.sum((p * s**2 - q * s**3) / r2**2 * ds)
            opposite = -bulk_stress(kind, 0.0, 2.0)[0]
        else:
            image = -2 / np.pi * np.sum((-p * s + q * s**2) / r2**2 * ds)
            opposite = -bulk_stress(kind, 0.0, 2.0)[2]
    assert abs(image / opposite - 1) < 1e-6
    # force = prefactor * b * |image|; edge and screw parts add up to K
    if kind == "edge_x":
        edge_force = G * (0.75 * b**2) / (2 * np.pi * (1 - nu)) * abs(image)
    if kind == "screw":
        screw_force = G * (0.25 * b**2) / (2 * np.pi) * abs(image)
assert abs((edge_force + screw_force) / K - 1) < 1e-6

# ---------- equilibrium ----------


def line_energy(h, core=alpha):
    return K * np.log(core * h / b)


def critical_thickness(eps=strain, core=alpha, modulus=M):
    return brentq(lambda h: modulus * eps * b_par * h - line_energy(h, core),
                  1.0, 1e4)


def eq_strain(h):
    return line_energy(h) / (M * b_par * h)


hc = critical_thickness()


def best_relaxation(h):
    def energy(d):
        return M * (strain - d)**2 * h + 2 * d / b_par * line_energy(h)
    return minimize_scalar(energy, bounds=(0, strain), method="bounded",
                           options={"xatol": 1e-10}).x


assert best_relaxation(0.95 * hc) < 1e-7
assert best_relaxation(1.05 * hc) > 1e-5
assert abs(best_relaxation(h_film) - (strain - eq_strain(h_film))) < 1e-6

# ---------- half-loop in a perfect film ----------
# Double line integral over a circular glide loop checks the coefficient A.


def loop_energy_per_length(R, core=1.0, n_pts=1600):
    t = 2 * np.pi * np.arange(n_pts) / n_pts
    px, py = R * np.cos(t), R * np.sin(t)
    lx, ly = -py * 2 * np.pi / n_pts, px * 2 * np.pi / n_pts
    dist = np.sqrt((px[:, None] - px)**2 + (py[:, None] - py)**2 + core**2)
    total = np.sum((np.outer(lx, lx) + np.outer(ly, ly) / (1 - nu)) / dist)
    return G * b**2 / (8 * np.pi) * total / (2 * np.pi * R)


slope = (loop_energy_per_length(60.) - loop_energy_per_length(30.)) / np.log(2)
assert abs(slope / A - 1) < 0.01     # finite core/radius ratio

tau = schmid * M * strain


def loop_barrier(core):
    R = brentq(lambda r: tau * b * r - A * (np.log(core * r / b) + 1), 1., 500.)
    E = np.pi * R * A / 2 * (np.log(core * R / b) - 1)
    top = minimize_scalar(
        lambda r: -(np.pi * r * A * np.log(core * r / b)
                    - np.pi * r**2 * tau * b / 2),
        bounds=(1., 500.), method="bounded")
    assert abs(-top.fun / E - 1) < 1e-5
    return R, E * EV_PER_NM


R_star, E_star = loop_barrier(alpha)
E_star_low = loop_barrier(1.0)[1]
assert E_star_low > 100 * kB * 1150

# ---------- glide distance to misfit-line density: random threads ----------
rng = np.random.default_rng(7)
n_thr, glide = 400000, 0.05
start = rng.random(n_thr)
along_x = rng.random(n_thr) < 0.5
end = start + glide * rng.choice([-1, 1], n_thr)
crossing = along_x & ((start - 0.5) * (end - 0.5) < 0)
assert abs(crossing.sum() / (n_thr * glide / 2) - 1) < 0.05  # counting noise

# ---------- kinetics ----------


def loop_rate(T, shift=0.0):
    return source_density * attempt * np.exp(-(E_nuc + shift) / (kB * T))


def speed(T, h, relaxed=0.0, shift=0.0):
    excess = schmid * M * max(strain - relaxed - eq_strain(h), 0.0)
    return v0 * excess / G * np.exp(-(Q_glide + shift) / (kB * T))


def growth_limit(T, nuc_shift=0.0, glide_shift=0.0):
    J = loop_rate(T, nuc_shift)

    def rhs(h, y):
        return [2 * J / rate,
                b_par * y[0] * speed(T, h, y[1], glide_shift) / (2 * rate)]

    def seen(h, y):
        return y[1] / detect - 1
    seen.terminal = True
    sol = solve_ivp(rhs, (hc, 1e6), [0., 0.], events=seen,
                    rtol=1e-8, atol=[1e-20, 1e-14])
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0]


def growth_relaxation(h, T):
    """Closed form for small relaxation during growth."""
    L, Lc = np.log(alpha * h / b), np.log(alpha * hc / b)
    c = strain * hc / Lc
    integral = (strain * (h - hc)**2 / 2 - c * (h * (L - 1) - hc * (Lc - 1))
                + c * hc * (L**2 - Lc**2) / 2)
    mobility = v0 * np.exp(-Q_glide / (kB * T)) * schmid * M / G
    return b_par * loop_rate(T) * mobility / rate**2 * integral


temps = (825., 900., 1000., 1150.)
limits = [growth_limit(T) for T in temps]
for T, h in zip(temps[:2], limits[:2]):
    assert abs(growth_relaxation(h, T) / detect - 1) < 0.02  # small feedback
assert all(p > q for p, q in zip(limits, limits[1:]))
assert limits[0] > 5 * hc and limits[-1] < 1.05 * hc

T_low, T_high = temps[0], temps[-1]
cut_nuc = growth_limit(T_low, nuc_shift=-0.5)
cut_glide = growth_limit(T_low, glide_shift=-0.5)
cut_both = growth_limit(T_low, -1.0, -1.0)
assert hc < cut_nuc < 0.5 * limits[0] and hc < cut_glide < 0.5 * limits[0]
assert cut_both < 1.05 * hc
easy, hard = growth_limit(T_low, -0.2), growth_limit(T_low, 0.2)
assert easy > 2 * hc

excess_strain = strain - eq_strain(h_film)


def hold_time(T, target):
    k = b_par * loop_rate(T) * speed(T, h_film)
    return np.sqrt(-2 * excess_strain * np.log(1 - target / excess_strain) / k)


half = excess_strain / 2
for T in (T_low, T_high):
    for target in (detect, half):
        t_end = hold_time(T, target)
        sol = solve_ivp(lambda t, y: [2 * loop_rate(T), b_par * y[0]
                                      * speed(T, h_film, y[1]) / 2],
                        (0, t_end), [0., 0.], rtol=1e-8, atol=[1e-20, 1e-14])
        assert abs(sol.y[1, -1] / target - 1) < 1e-4

# ---------- neglected effects ----------
a_bowed = a_film - 0.0027 * x * (1 - x)
strain_bowed = (a_bowed - a_si) / a_bowed
thermal = 3e-6 * x * (T_low - 300)
M_iso = 2 * G * (1 + nu) / (1 - nu)
h_grid = np.linspace(hc, h_film, 2001)
v_grid = np.array([speed(T_low, h) for h in h_grid])
travel = np.sum((v_grid[1:] + v_grid[:-1]) / 2 * np.diff(h_grid)) / rate
old_threads = b_par * 1.0 * CM2 * travel / 2

# ---------- output ----------
print(f"Ge fraction: {x:.2f}; lattice constants Si, Ge: {a_si}, {a_ge} nm")
print(f"film lattice constant: {a_film:.5f} nm; misfit strain: {strain:.5f}")
print(f"C11, C12, C44 of alloy: {c11:.1f}, {c12:.1f}, {c44:.1f} GPa")
print(f"M: {M:.1f} GPa; G: {G:.1f} GPa; nu: {nu:.3f}")
print(f"b: {b:.4f} nm; b_par: {b_par:.4f} nm; Schmid factor: {schmid:.3f}")
print(f"core parameter alpha: {alpha:.1f}; K: {K:.3f} nN = {K*EV_PER_NM:.2f} eV/nm")
print(f"film stress: {M*strain:.3f} GPa; resolved shear: {tau:.3f} GPa")
print(f"equilibrium critical thickness: {hc:.1f} nm")
print(f"example film thickness: {h_film:.0f} nm = {h_film/hc:.1f} critical thicknesses")
print(f"  slip work: {M*strain*b_par*h_film*EV_PER_NM:.1f} eV/nm")
print(f"  line energy: {line_energy(h_film)*EV_PER_NM:.1f} eV/nm")
print(f"  net gain: {(M*strain*b_par*h_film-line_energy(h_film))*EV_PER_NM:.1f} eV/nm")
print(f"  equilibrium residual strain: {eq_strain(h_film):.5f}")
print(f"  equilibrium relaxed fraction: {100*excess_strain/strain:.1f} %")
print(f"perfect-film loop: A {A*EV_PER_NM:.2f} eV/nm, critical radius {R_star:.1f} nm")
print(f"  loop depth: {R_star*sin_plane:.1f} nm; barrier: {E_star:.0f} eV")
print(f"  barrier with alpha = 1: {E_star_low:.0f} eV; kT at {T_high:.0f} K: {kB*T_high:.4f} eV")
print(f"source density: {source_density/CM2:.0e} cm^-2; attempt rate: {attempt:.0e} s^-1")
print(f"source barrier: {E_nuc} eV; glide barrier: {Q_glide} eV; v0: {v0*1e-9:.0e} m/s")
print(f"growth rate: {rate*60:.0f} nm/min")
print(f"detection: one line per {line_spacing/1000:.0f} um, relaxed strain {detect:.2e}")
for T, h in zip(temps, limits):
    print(f"growth at {T:.0f} K ({T-273.15:.0f} C): apparent limit {h:.1f} nm, ratio {h/hc:.2f}")
print(f"at {T_low:.0f} K, J: {loop_rate(T_low)/CM2:.0f} cm^-2 s^-1")
print(f"at {T_low:.0f} K, glide speed in 100 nm film: {speed(T_low,h_film):.1f} nm/s")
d_grown = growth_relaxation(h_film, T_low)
print(f"100 nm film grown at {T_low:.0f} K: relaxed strain {d_grown:.2e}")
print(f"  share of misfit: {100*d_grown/strain:.3f} %; line spacing: {b_par/d_grown/1000:.0f} um")
print(f"  farthest thread travel: {travel/1000:.1f} um")
print(f"limit at {T_low:.0f} K, source barrier 0.5 eV lower: {cut_nuc:.1f} nm")
print(f"limit at {T_low:.0f} K, glide barrier 0.5 eV lower: {cut_glide:.1f} nm")
print(f"limit at {T_low:.0f} K, both barriers 1 eV lower: {cut_both:.2f} nm")
print(f"hold at 400 K, time to detection: {hold_time(400.,detect)/YEAR:.0e} years")
for T in (T_low, T_high):
    print(f"hold at {T:.0f} K: detection {hold_time(T,detect):.3g} s, "
          f"half of equilibrium relaxation {hold_time(T,half):.3g} s")
print(f"neglected: lattice bowing, strain {strain_bowed:.5f}, hc {critical_thickness(strain_bowed):.1f} nm")
print(f"neglected: thermal mismatch at {T_low:.0f} K, strain {thermal:.1e}, "
      f"hc {critical_thickness(strain+thermal):.1f} nm")
print(f"neglected: isotropic M {M_iso:.1f} GPa would give hc {critical_thickness(modulus=M_iso):.1f} nm")
print(f"core alpha 2 and 8: hc {critical_thickness(core=2.):.1f} and {critical_thickness(core=8.):.1f} nm")
print(f"source barrier -0.2 and +0.2 eV: limit {easy:.0f} and {hard:.0f} nm at {T_low:.0f} K")
print(f"one old thread per cm^2: relaxed strain {old_threads:.1e} by 100 nm")
print("finished without a failed check")
```

It prints:

```
Ge fraction: 0.20; lattice constants Si, Ge: 0.5431, 0.5658 nm
film lattice constant: 0.54764 nm; misfit strain: 0.00829
C11, C12, C44 of alloy: 158.6, 60.8, 77.4 GPa
M: 172.8 GPa; G: 66.0 GPa; nu: 0.214
b: 0.3840 nm; b_par: 0.1920 nm; Schmid factor: 0.408
core parameter alpha: 4.0; K: 0.933 nN = 5.82 eV/nm
film stress: 1.432 GPa; resolved shear: 0.585 GPa
equilibrium critical thickness: 17.7 nm
example film thickness: 100 nm = 5.7 critical thicknesses
  slip work: 171.7 eV/nm
  line energy: 40.5 eV/nm
  net gain: 131.2 eV/nm
  equilibrium residual strain: 0.00195
  equilibrium relaxed fraction: 76.4 %
perfect-film loop: A 5.49 eV/nm, critical radius 25.8 nm
  loop depth: 21.1 nm; barrier: 1025 eV
  barrier with alpha = 1: 484 eV; kT at 1150 K: 0.0991 eV
source density: 1e+05 cm^-2; attempt rate: 1e+13 s^-1
source barrier: 2.5 eV; glide barrier: 2.2 eV; v0: 2e+08 m/s
growth rate: 10 nm/min
detection: one line per 10 um, relaxed strain 1.92e-05
growth at 825 K (552 C): apparent limit 162.9 nm, ratio 9.21
growth at 900 K (627 C): apparent limit 32.6 nm, ratio 1.84
growth at 1000 K (727 C): apparent limit 19.4 nm, ratio 1.10
growth at 1150 K (877 C): apparent limit 17.9 nm, ratio 1.01
at 825 K, J: 534 cm^-2 s^-1
at 825 K, glide speed in 100 nm film: 49.2 nm/s
100 nm film grown at 825 K: relaxed strain 5.37e-06
  share of misfit: 0.065 %; line spacing: 36 um
  farthest thread travel: 18.0 um
limit at 825 K, source barrier 0.5 eV lower: 26.2 nm
limit at 825 K, glide barrier 0.5 eV lower: 26.2 nm
limit at 825 K, both barriers 1 eV lower: 17.74 nm
hold at 400 K, time to detection: 5e+10 years
hold at 825 K: detection 872 s, half of equilibrium relaxation 1.32e+04 s
hold at 1150 K: detection 0.0765 s, half of equilibrium relaxation 1.16 s
neglected: lattice bowing, strain 0.00751, hc 20.0 nm
neglected: thermal mismatch at 825 K, strain 3.2e-04, hc 16.9 nm
neglected: isotropic M 203.9 GPa would give hc 14.4 nm
core alpha 2 and 8: hc 14.7 and 20.5 nm
source barrier -0.2 and +0.2 eV: limit 61 and 561 nm at 825 K
one old thread per cm^2: relaxed strain 1.7e-11 by 100 nm
finished without a failed check
```
